**Floating phase and chiral crossover of p × 1 adlayers: p walls on a ring, three labels on a row**

**1. Model and conventions**

- Take a model adlayer on a contact-metal surface. Its p × 1 order has p equivalent domains, labelled s = 0, …, p − 1 (mod p).
- Domain walls run along y. In sections 2–5 one kind of wall is present, and each wall raises s by one from left to right.
- p walls together restore the label, so a dislocation is a point where p walls end or begin.
- The surface is a cylinder of circumference L across the walls, infinite along y. Walls do not cross.
- A wall with line stiffness Γ has weight exp[−(Γ/2k_BT)∫(dx/dy)²dy]. The transfer operator along y is exp(−Hy), with H = −D Σ ∂²/∂x_i² and D = k_BT/(2Γ).
- A scaling dimension X means correlations r^(−2X). For the order parameter e^(2πis/p), η = 2X_s.

**2. Closed solution for N walls**

The ground state, positive between contacts and zero at contact, is

Ψ = Π_(i<j) |sin(π(x_i − x_j)/L)|.

It is the modulus of a free-fermion state with wavenumbers 2πm/L, where m = −(N−1)/2, …, (N−1)/2. Summing m² gives

E(N) = D(2π/L)² N(N² − 1)/12.

**Order parameter.** Each wall crossing x = 0 changes the label there by one unit. The correlation along y therefore weights each signed crossing by e^(±2πi/p). This twist shifts every m by 1/p. The linear terms cancel, leaving

ΔE_s = D(2π/L)² N/p².

**Dislocation.** A dislocation pair changes N to N ± p over a length of y. Choose the wall chemical potential so that N + p and N − p cost the same. Then

ΔE_d = [E(N+p) + E(N−p) − 2E(N)]/2 = D(2π/L)² Np²/4.

**3. From decay rates to exponents**

At long distances the striped phase is taken as a Gaussian theory, isotropic after y is rescaled by v = 2Dk_F = 2πDN/L. On a cylinder such a theory has ΔE = 2πvX/L. Hence

X_s = 1/p², η = 2/p², X_d = p²/4.

N has dropped out: the ring with N = p walls already gives these values.

A small dislocation fugacity z scales as dz/dl = (2 − X_d)z. Dislocations stay bound if X_d > 2, that is p² > 8. Since ηX_d = 1/2, this is the same condition as η < 1/4.

**4. Numbers**

For N = p:

p = 2: η = 0.500, X_d = 1.00, 2 − X_d = 1.00. Dislocations unbind.
p = 3: η = 0.222, X_d = 2.25, 2 − X_d = −0.250. Dislocations stay bound.

Take three walls with p = 3 at 300 K, an assumed stiffness Γ = 50 meV/nm and an assumed circumference L = 20 nm. Then D = 0.259 nm. The order-parameter correlation decays along y over 1/ΔE_s = 118 nm, and the dislocation correlation over 1/ΔE_d = 5.81 nm.

Check at equal y, for p = 3: let n be the number of walls in half the ring. The free-fermion average is

⟨e^(2πin/3)⟩ = det[δ_jk + (e^(2πi/3) − 1)A_jk],
A_jk = sin(π(j−k)/2)/(π(j−k)), A_jj = 1/2.

Doubling N from 8 to 16 at fixed L multiplies its modulus by 0.845. The power law N^(−η) with η = 2/9 gives 0.857.

**5. Why the condition belongs to the commensurate edge**

Give each wall a hard width w, and let n now be the number of walls per length. Removing the widths maps the ground state onto point walls on a ring of length L − Nw. For large L the energy per length is

e(n) = (π²D/3) n³/(1 − nw)²,
e″(n) = 2π²Dn/(1 − nw)⁴.

So ΔE_d = p²e″/(2L). The twist acts on the centre of mass alone, so ΔE_s is unchanged. The Gaussian theory keeps X_sX_d = 1/4, which gives X_s = ½√(ΔE_s/ΔE_d) and

η = 2(1 − nw)²/p².

At the commensurate edge, n → 0 and η → 2/p². For p = 3, η stays below 1/4 at every density 0 < nw < 1. For p = 2 the edge is unstable, but η falls below 1/4 once nw exceeds 1 − 1/√2 = 0.293. Thus p² > 8 is the condition for a floating phase that reaches the edge. It does not forbid one at higher wall density.

**6. Both kinds of wall: the smallest chiral model**

Now let p = 3 and keep a single row of labels along x. A bond has weight 1 for equal labels, ae^δ for a step +1 (light wall) and ae^(−δ) for a step −1 (heavy wall). With ω = e^(2πi/3), the 3 × 3 transfer matrix has the eigenvalues

λ₀ = 1 + 2a cosh δ,
λ₁ = 1 + a(ωe^δ + ω*e^(−δ)) = 1 − a cosh δ + i√3 a sinh δ.

The correlation over r bonds is (λ₁/λ₀)^r = exp[−r/ξ + i(q − q₀)r], where q₀ is the commensurate wavevector. For a → 0,

1/ξ → 3a cosh δ, q − q₀ → √3 a sinh δ,
(q − q₀)ξ → tanh δ/√3.

Both quantities vanish, and their ratio stays finite.

Assume wall energies per bond of 100 meV (light) and 120 meV (heavy). At 300 K these give a = 0.0142 and δ = 0.387. The full eigenvalues give (q − q₀)ξ = 0.218; the limit formula at this δ gives 0.213.

For p = 2 the steps +1 and −1 lead to the same label. Then λ₁/λ₀ = (1 − 2a cosh δ)/(1 + 2a cosh δ), which is real and positive for 2a cosh δ < 1, so q = q₀ in this row model.

**7. Comparison with the two-dimensional p = 3 transition**

With equal heavy and light walls, take the transition to be the 3-state Potts point. Its conformal weights include

h_(r,s) = [(6r − 5s)² − 1]/120, h_(2,1) = 2/5, h_(3,1) = 7/5.

- The energy operator has weights (2/5, 2/5) and dimension 4/5. Reduced temperature t thus scales with y_t = 2 − 4/5 = 6/5, and ν = 5/6.
- The heavy–light asymmetry has weights (7/5, 2/5) and dimension 9/5. It scales with y_δ = 2 − 9/5 = 1/5 > 0 and is relevant.
- The crossover exponent is φ = y_δ/y_t = 1/6.

Let g be the scaled asymmetry. On the disordered side near the Potts point,

(q − q₀)ξ = Q(g/t^(1/6)).

Exchanging heavy and light walls reverses q − q₀, so Q is odd. If Q has a nonzero slope at zero, then for small argument (q − q₀)ξ ∝ g t^(−1/6) and q − q₀ ∝ g t^(2/3). For an assumed g = 0.2, the argument reaches one at t = g⁶ = 6.40 × 10⁻⁵.

For direct chiral melting, the Huse–Fisher hypothesis is that the correlation length along x also sets the pitch of the modulation. Then (q − q₀)ξ tends to a nonzero constant, and q − q₀ vanishes with the exponent of 1/ξ. The row of section 6 shows this behaviour as a → 0 at fixed δ ≠ 0, with a constant that depends on δ. At δ = 0 the constant is zero.

The two criteria answer different questions. For p = 3, bound dislocations permit a floating phase at the striped edge, while the relevant asymmetry moves the melting away from the Potts point. For p = 2, unbound dislocations exclude a floating phase at that edge.